# Why rapid heating reveals heat-flux inertia without normal scattering: test program

```python
"""Flux inertia without normal scattering: tests from the phonon Boltzmann equation.
Result: for a wide heating pattern kappa(omega) = kappa0/(1 - i omega tau), whatever
the normal rate; yet purely resistive scattering gives no slow free oscillating mode.
mu: direction cosine; gR, gN: resistive and normal rates; k: wavenumber; w: angular
frequency; time factor exp(-i w t), so a positive phase is a delay.
Internal units: tau = 1/gR = 1 and speed v = 1, so the mean free path is 1.
"""
import numpy as np
from scipy.linalg import expm
from scipy.constants import hbar, k as k_B, e as e_charge


def angles(n):
    mu, weight = np.polynomial.legendre.leggauss(n)
    return mu, weight / 2


def collision(n, gR, gN):
    """Loss matrix B in de/dt = -B e for a uniform state."""
    mu, wt = angles(n)
    g = gR + gN
    return (g * np.eye(n) - g * np.outer(np.ones(n), wt)
            - 3 * gN * np.outer(mu, wt * mu)).astype(complex)


def transport(k, gN=0.0, n=200):
    return collision(n, 1.0, gN) + 1j * k * np.diag(angles(n)[0])


def driven(k, w, gN=0.0, n=200):
    """Return kappa/kappa0 and temperature response from a linear solve."""
    mu, wt = angles(n)
    state = np.linalg.solve(transport(k, gN, n) - 1j * w * np.eye(n), np.ones(n))
    temp, flux = wt @ state, (wt * mu) @ state
    return 3 * flux / (-1j * k * temp), temp


def kappa_formula(k, w):
    z = 1 - 1j * w
    return 3 * (k / np.arctan(k / z) - z) / k**2


def pulse_ratio(k, t, gN=0.0):
    """Flux over its Fourier value at time t after sudden isotropic heating."""
    mu, wt = angles(100)
    state = expm(-transport(k, gN, 100) * t) @ np.ones(100)
    return (3 * ((wt * mu) @ state) / (-1j * k * (wt @ state))).real


def group_matrix(k, cap, times, n=160):
    """Resistive groups sharing one temperature fixed by energy conservation."""
    mu, wt = angles(n)
    rates = 1 / times
    loss = np.repeat(rates, n)
    gain = np.outer(np.repeat(cap * rates, n),
                    np.kron(rates, wt)) / np.sum(cap * rates)
    return np.diag(loss + 1j * k * np.tile(mu, len(cap))) - gain


def group_kappa(k, w, cap, times, n=160):
    mu, wt = angles(n)
    mat = group_matrix(k, cap, times, n)
    state = np.linalg.solve(mat - 1j * w * np.eye(len(mat)), np.repeat(cap, n))
    temp = np.tile(wt, len(cap)) @ state
    flux = np.tile(wt * mu, len(cap)) @ state
    return 3 * flux / (-1j * k * temp)


def surface_lag(w, gN, n=200):
    """Flux lag inferred from the wavenumber of a thermal wave far from the heated
    surface, not from the surface temperature; k found by diagonalization."""
    mu, _ = angles(n)
    mat = 1j * (collision(n, 1.0, gN) - 1j * w * np.eye(n)) / mu[:, None]
    roots = np.linalg.eigvals(mat)
    k = roots[np.argmin(abs(roots))]
    return -(k**2 / (3j * w)).imag / w


def deg(z):
    return np.degrees(np.angle(z))


# Exact driven response and its dependence on frequency and wavenumber
for k in (0.1, 0.6, 2.0):
    for w in (0.1, 1.0, 4.0):
        assert abs(driven(k, w)[0] - kappa_formula(k, w)) < 1e-8
        kap, temp = driven(k, w)
        assert abs(temp - 1 / (-1j * w + kap * k**2 / 3)) < 1e-8

# Wide patterns: inertia is independent of gN, which enters at order k squared
for gN in (0.0, 3.0):
    w, k = 0.7, 0.05
    slope = (driven(k, w, gN)[0] * (1 - 1j * w) - 1) / k**2
    expected = -(4 / 15) / ((1 - 1j * w) * (1 + gN - 1j * w))
    assert abs(slope / expected - 1) < 0.01  # next order in k squared
    for t in (0.3, 1.0, 3.0):
        assert abs(pulse_ratio(0.02, t, gN) - (1 - np.exp(-t))) < 1e-3

# Free modes with resistive scattering only: real, then absent
for k in (0.3, 0.7, 1.2):
    s = -np.linalg.eigvals(transport(k))
    slow = s[s.real > -0.9]
    assert len(slow) == 1 and abs(slow[0] + 1 - k / np.tan(k)) < 1e-7
s = -np.linalg.eigvals(transport(2.0))
assert not np.any(s.real > -0.9)

# Strong normal scattering restores the propagating pair
s = -np.linalg.eigvals(transport(2.0, 20.0))
pair = s[s.real > -10]
cattaneo = -0.5 + 1j * np.sqrt(4 / 3 - 0.25)
assert len(pair) == 2
wave_mode = pair[np.argmax(pair.imag)]
assert abs(wave_mode - cattaneo) < 0.06  # finite normal rate leaves viscosity

# A spread of resistive times: no slow oscillating root, and additive kappa
cap = np.array([0.9, 0.1])
times = np.array([0.5, 5.5])
found = 0
for k in (0.2, 0.628, 2.0):
    s = -np.linalg.eigvals(group_matrix(k, cap, times))
    slow = s[s.real > -0.7 / times.max()]
    found += len(slow)
    assert np.all(abs(slow.imag) < 1e-7)
assert found >= 2
for w in (0.05, 1.0):
    direct = group_kappa(0.002, w, cap, times)
    assert abs(direct - np.sum(cap * times / (1 - 1j * w * times))) < 1e-3

# Thermal wave far from a heated surface: nonlocality lowers the lag inferred from k
for gN in (0.0, 1.0, 4.0):
    assert abs(surface_lag(0.01, gN) - (1 - 0.8 / (1 + gN))) < 2e-3

# Worked one-lifetime model: conductivity near that of silicon at room temperature,
# but its single mean free path does not represent silicon's broad range of paths
speed, tau, heat_cap = 6.0, 10.0, 1.2       # nm/ps, ps, J/(cm3 K)
period, freq, temperature = 600.0, 16.0, 300.0  # nm, GHz, K
mfp = speed * tau
k_nm = 2 * np.pi / period
k = k_nm * mfp
w = 2 * np.pi * freq * 1e-3 * tau
kappa0 = heat_cap * 1e6 * (speed * 1e3)**2 * tau * 1e-12 / 3
print("MODEL (one lifetime, not a prediction for silicon, 300 K)")
print(f"speed {speed:.1f} nm/ps; flux relaxation time {tau:.1f} ps")
print(f"heat capacity {heat_cap:.2f} J/(cm3 K); temperature {temperature:.0f} K")
print(f"mean free path {mfp:.1f} nm; pattern period {period:.0f} nm")
print(f"static conductivity kappa0 {kappa0:.1f} W/(m K)")
print(f"k times mean free path {k:.4f} (dimensionless)")
print(f"main frequency {freq:.1f} GHz; omega tau {w:.4f} (dimensionless)")
print("DRIVEN RESPONSE, no normal scattering; all lags in degrees")
print("GHz | flux lag exact, wide-pattern | T lag exact, no inertia | |kappa|/kappa0")
for f in (1.0, 5.0, 16.0, 40.0):
    wf = 2 * np.pi * f * 1e-3 * tau
    kap, temp = driven(k, wf)
    static = kappa_formula(k, 0.0).real
    no_inertia = 1 / (-1j * wf + static * k**2 / 3)
    print(f"{f:4.0f} | {deg(kap):6.2f}, {deg(1/(1-1j*wf)):6.2f} | "
          f"{deg(temp):6.2f}, {deg(no_inertia):6.2f} | {abs(kap):.4f}")
kap, temp = driven(k, w)
static = kappa_formula(k, 0.0).real
gain = deg(temp) - deg(1 / (-1j * w + static * k**2 / 3))
print(f"static kappa(k,0)/kappa0 {static:.4f} (dimensionless)")
print(f"temperature phase due to inertia at main frequency {gain:.2f} degrees")
mesh_shift = abs(deg(driven(k, w, n=32)[0]) - deg(driven(k, w, n=64)[0]))
assert mesh_shift < 1e-6
print(f"flux lag shift, 32 to 64 angles: {mesh_shift:.1e} degrees")
print("PULSE: flux / Fourier flux (dimensionless): model pattern, wide limit")
for t in (2.0, 10.0, 30.0):
    print(f"at {t:4.0f} ps: {pulse_ratio(k, t/tau):.4f}, {1-np.exp(-t/tau):.4f}")
print("FREE MODES (k mfp = k times mean free path)")
s12 = -np.linalg.eigvals(transport(1.2))
s12 = s12[np.argmax(s12.real)]
false_freq = np.sqrt(1.2**2 / 3 - 0.25) / tau * 1e3 / (2 * np.pi)
print(f"k mfp 1.2, resistive: decay rate {-s12.real/tau:.5f} 1/ps, no oscillation")
print(f"k mfp 1.2, truncated flux law falsely gives {false_freq:.2f} GHz")
print(f"k mfp 2.0, normal/resistive rate 20: {wave_mode.imag/tau*1e3/(2*np.pi):.2f}"
      f" GHz, decay rate {-wave_mode.real/tau:.5f} 1/ps")
print("THERMAL WAVE FAR FROM HEATED SURFACE at 1 GHz: flux lag inferred from k")
for gN in (0.0, 4.0):
    lag = surface_lag(2 * np.pi * 1e-3 * tau, gN) * tau
    print(f"normal/resistive rate {gN:.0f}: {lag:.3f} ps")

# Size of effects left out of the one-lifetime model
print("NEGLECTED EFFECTS at main frequency (rough inputs)")
print(f"equal normal and resistive rates: flux lag {deg(driven(k,w,1.0)[0]):.2f} degrees")
mixed = group_kappa(k, w, cap, times)
mean_lag = np.sum(cap * times**2) / np.sum(cap * times) * tau
print(f"two groups: heat shares {cap[0]:.1f}, {cap[1]:.1f}; times "
      f"{times[0]*tau:.0f}, {times[1]*tau:.0f} ps")
print(f"two groups: flux lag {deg(mixed):.2f} degrees; |kappa|/kappa0 {abs(mixed):.4f}")
print(f"two groups: wide-pattern low-frequency lag {mean_lag:.2f} ps")
omega = w / tau                             # rad/ps
release, carrier_time, carrier_diff = 3.0, 0.5, 15.0  # ps, ps, cm2/s
source_phase = np.degrees(np.arctan(omega * release))
spread = carrier_diff * 100 * k_nm**2 * carrier_time  # cm2/s to nm2/ps: 100
carrier_shift = np.degrees(np.arctan(omega * carrier_time)
                           - np.arctan(omega * carrier_time / (1 + spread)))
print(f"heat release delay {release:.1f} ps gives source lag {source_phase:.2f} degrees")
print(f"carrier cooling {carrier_time:.1f} ps, diffusivity {carrier_diff:.0f} cm2/s")
print(f"carrier spreading during cooling only: source loss {100*spread/(1+spread):.2f} %, "
      f"phase change {carrier_shift:.2f} degrees")
power, cycles = 0.5, 10                     # mW/um3, cycles in one burst
power_si = power * 1e15                     # W/m3
burst = cycles / freq * 1e3                 # ps
amplitude = power_si * abs(temp) * tau * 1e-12 / (heat_cap * 1e6)
rise = power_si * burst * 1e-12 / (heat_cap * 1e6)
memory = np.exp(-(1 - k / np.tan(k)) * burst / tau)
photon, gap = 1.9, 1.1                      # eV
fast = photon - gap - 3 * k_B * temperature / e_charge
density = power_si * burst * 1e-12 / (fast * e_charge) * 1e-6
print(f"phonon heating {power:.1f} mW/um3 for {cycles:d} cycles = {burst:.0f} ps")
print(f"temperature amplitude {amplitude*1e3:.3f} mK; mean fast heating at least {rise:.3f} K")
print(f"start-up transient left after burst {100*memory:.3f} %")
print(f"photon {photon:.1f} eV, gap {gap:.1f} eV, promptly released {fast:.3f} eV")
print(f"carrier density after burst {density:.2e} 1/cm3")
depth = 3000.0
print(f"absorption depth {depth:.0f} nm: depth/lateral leakage "
      f"{100/(k_nm*depth)**2:.3f} %, surface layer share {100*mfp/depth:.1f} %")
quantum = hbar * omega * 1e12 / (k_B * temperature)
print(f"hbar omega / (k_B T) {quantum:.2e} (dimensionless)")
print("OK")
```

Running it gives:

```
MODEL (one lifetime, not a prediction for silicon, 300 K)
speed 6.0 nm/ps; flux relaxation time 10.0 ps
heat capacity 1.20 J/(cm3 K); temperature 300 K
mean free path 60.0 nm; pattern period 600 nm
static conductivity kappa0 144.0 W/(m K)
k times mean free path 0.6283 (dimensionless)
main frequency 16.0 GHz; omega tau 1.0053 (dimensionless)
DRIVEN RESPONSE, no normal scattering; all lags in degrees
GHz | flux lag exact, wide-pattern | T lag exact, no inertia | |kappa|/kappa0
   1 |   3.02,   3.60 |  25.27,  27.63 | 0.9111
   5 |  14.89,  17.44 |  68.37,  69.09 | 0.8863
  16 |  42.17,  45.15 |  85.84,  83.19 | 0.7026
  40 |  67.72,  68.30 |  89.57,  87.27 | 0.3736
static kappa(k,0)/kappa0 0.9121 (dimensionless)
temperature phase due to inertia at main frequency 2.65 degrees
flux lag shift, 32 to 64 angles: 2.1e-14 degrees
PULSE: flux / Fourier flux (dimensionless): model pattern, wide limit
at    2 ps: 0.1814, 0.1813
at   10 ps: 0.6408, 0.6321
at   30 ps: 0.9834, 0.9502
FREE MODES (k mfp = k times mean free path)
k mfp 1.2, resistive: decay rate 0.05335 1/ps, no oscillation
k mfp 1.2, truncated flux law falsely gives 7.63 GHz
k mfp 2.0, normal/resistive rate 20: 16.38 GHz, decay rate 0.05266 1/ps
THERMAL WAVE FAR FROM HEATED SURFACE at 1 GHz: flux lag inferred from k
normal/resistive rate 0: 2.000 ps
normal/resistive rate 4: 8.399 ps
NEGLECTED EFFECTS at main frequency (rough inputs)
equal normal and resistive rates: flux lag 43.40 degrees
two groups: heat shares 0.9, 0.1; times 5, 55 ps
two groups: flux lag 37.14 degrees; |kappa|/kappa0 0.4783
two groups: wide-pattern low-frequency lag 32.50 ps
heat release delay 3.0 ps gives source lag 16.78 degrees
carrier cooling 0.5 ps, diffusivity 15 cm2/s
carrier spreading during cooling only: source loss 7.60 %, phase change 0.22 degrees
phonon heating 0.5 mW/um3 for 10 cycles = 625 ps
temperature amplitude 4.406 mK; mean fast heating at least 0.260 K
start-up transient left after burst 0.021 %
photon 1.9 eV, gap 1.1 eV, promptly released 0.722 eV
carrier density after burst 2.70e+18 1/cm3
absorption depth 3000 nm: depth/lateral leakage 0.101 %, surface layer share 2.0 %
hbar omega / (k_B T) 2.56e-03 (dimensionless)
OK
```
